# Charge pumping by a precessing magnet from Onsager reciprocity

## A magnetization at right angles to the reference

Take a tunnel junction with a fixed reference magnetization along the unit vector \(\mathbf p=\hat z\) and a free magnetization along the unit vector \(\mathbf m\). At one instant \(\mathbf m=\hat x\), and it turns about \(\hat z\). No voltage is applied. What current flows?

The conventions are these. The voltage \(V\) is the potential of the free side minus that of the reference side. The current \(I\) is the conventional current through the junction from the free side to the reference side, so that \(I=GV\) with \(G>0\) for a magnet at rest. Electrons then move from the reference to the free side. The free layer has total moment \(\mu\), \(\gamma>0\) is the gyromagnetic ratio, and \(\mathbf H\) is the effective field in tesla, so \(\mu\mathbf H\) is an energy. Any equilibrium coupling between the layers is part of \(\mathbf H\).

Leave out damping for now, and let the voltage exert the damping-like torque \(t_dV\,\mathbf m\times(\mathbf p\times\mathbf m)\). The torkance \(t_d\) is measured in J/V, which is a charge. At \(\mathbf m=\hat x\) the double product equals \(\hat z\), and \(\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf H+(\gamma/\mu)\times\)torque gives

\[
\dot m_y=\gamma H_z,\qquad \dot m_z=-\gamma H_y+\frac{\gamma t_d}{\mu}V .
\]

The voltage drives \(m_z\). Reciprocity says that the field \(H_z\), which acts on \(m_z\), must drive a current. The relation compares the junction with its time-reversed copy, in which both magnetizations are reversed, and it carries a minus sign because magnetization is odd under time reversal and charge is even. In the copy, \(\mathbf m\times(\mathbf p\times\mathbf m)=-\hat z\), so the coefficient of \(V\) in \(\dot m_z\) is \(-\gamma t_d/\mu\). The two minus signs cancel:

\[
I=\frac{\gamma t_d}{\mu}\,(\mu H_z)=t_d\,\gamma H_z=t_d\,\dot m_y .
\]

Precession about \(\hat z\) at angular frequency \(\omega=\gamma H_z\) has \(\dot m_y=\omega\) at this instant. The current is therefore \(t_d\omega\). By rotation about \(\mathbf p\) it is the same at every later instant, so it is a direct current.

## The reciprocity relation used above

Let \(x_i\) be small deviations from equilibrium, \(F\) the free energy, \(f_i=-\partial F/\partial x_i\) the forces, and \(\dot x_i=\sum_k L_{ik}f_k\) the slow response. With the Boltzmann weight \(e^{-F/k_BT}\), integration by parts gives \(\langle f_kx_j\rangle=-k_BT\,\delta_{kj}\). For a short time \(\tau>0\), then,

\[
\langle x_i(\tau)x_j(0)\rangle=\langle x_ix_j\rangle-k_BT\,\tau L_{ij}.
\]

Let \(\epsilon_i=\pm1\) be the sign of \(x_i\) under time reversal. Microscopic reversibility, followed by a shift of the time origin, gives

\[
\langle x_i(\tau)x_j(0)\rangle=\epsilon_i\epsilon_j\langle x_i(-\tau)x_j(0)\rangle_{\rm rev}
=\epsilon_i\epsilon_j\langle x_j(\tau)x_i(0)\rangle_{\rm rev}.
\]

The equal-time parts agree, so the parts linear in \(\tau\) must agree too:

\[
L_{ij}(\mathbf m,\mathbf p)=\epsilon_i\epsilon_j\,L_{ji}(-\mathbf m,-\mathbf p).
\]

Here the variables are the deviations of \(\mathbf m\) from a direction at which a field holds it, with forces \(\mu H_i\), and the charge that has passed from the free to the reference side, with rate \(I\) and force \(V\). The product of each force with its rate is a power, and the dissipated power is \(\mu\mathbf H\cdot\dot{\mathbf m}+VI\).

Two assumptions carry the relation to a magnet in large-angle motion. The electrons must relax quickly compared with the precession, so that the coefficients depend on the instantaneous \(\mathbf m\) alone. The response must also be linear in \(V\) and in \(\dot{\mathbf m}\), so \(t_d\) is the torkance at zero bias.

## Any angle, both torques, and damping

Now let \(\mathbf m\) point anywhere, and include Gilbert damping \(\alpha\) and a field-like torque with coefficient \(t_f\):

\[
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf H+\alpha\,\mathbf m\times\dot{\mathbf m}
+\frac{\gamma V}{\mu}\,\mathbf T,\qquad
\mathbf T=t_d\,\mathbf m\times(\mathbf p\times\mathbf m)+t_f\,\mathbf p\times\mathbf m .
\]

Both coefficients may depend on \(\mathbf m\cdot\mathbf p\), which does not change when both vectors are reversed.

It helps to write the torque as the effect of an extra field \(\mathbf hV/\mu\). This requires \(-\mathbf m\times\mathbf h=\mathbf T\). Since \(\mathbf T\perp\mathbf m\), the choice \(\mathbf h=\mathbf m\times\mathbf T\) works, because \(\mathbf m\times(\mathbf m\times\mathbf T)=-\mathbf T\). The same identity applied to \(\mathbf p\times\mathbf m\) gives

\[
\mathbf h=t_d\,\mathbf m\times\mathbf p+t_f\,[\mathbf p-(\mathbf m\cdot\mathbf p)\mathbf m].
\]

Let \(M\) be the matrix defined by \(M\mathbf v=\mathbf m\times\mathbf v\). Collecting the terms in \(\dot{\mathbf m}\) yields

\[
\dot{\mathbf m}=X\left(\mathbf H+\frac{\mathbf hV}{\mu}\right),\qquad X(\mathbf m)=-\gamma(1-\alpha M)^{-1}M .
\]

The matrix \(M\) is antisymmetric and changes sign with \(\mathbf m\). Transposing \(X\) and reversing \(\mathbf m\) therefore both replace \(M\) by \(-M\), and the factors commute, so \(X_{ij}(-\mathbf m)=X_{ji}(\mathbf m)\). The magnetic block \(L_{ij}=X_{ij}/\mu\) thus obeys the relation by itself, with damping included.

The coefficient of \(V\) in \(\dot m_i\) is \(L_{iV}=\sum_jX_{ij}h_j/\mu\). Reciprocity with \(\epsilon_i\epsilon_V=-1\) gives

\[
L_{Vi}(\mathbf m,\mathbf p)=-\frac1\mu\sum_jX_{ij}(-\mathbf m)h_j(-\mathbf m,-\mathbf p)
=-\frac1\mu\sum_jX_{ji}(\mathbf m)h_j(-\mathbf m,-\mathbf p).
\]

Multiply by \(\mu H_i\) and sum. The combination \(\sum_iX_{ji}H_i\) is the velocity produced by the field, so at \(V=0\)

\[
I=-\mathbf h(-\mathbf m,-\mathbf p)\cdot\dot{\mathbf m}.
\]

When both vectors are reversed, \(\mathbf m\times\mathbf p\) keeps its sign and \(\mathbf p-(\mathbf m\cdot\mathbf p)\mathbf m\) changes it. With \(\mathbf m\cdot\dot{\mathbf m}=0\) and \((\mathbf m\times\mathbf p)\cdot\dot{\mathbf m}=-\mathbf p\cdot(\mathbf m\times\dot{\mathbf m})\), the pumped current becomes

\[
I_{\rm pump}=t_d\,\mathbf p\cdot(\mathbf m\times\dot{\mathbf m})+t_f\,\mathbf p\cdot\dot{\mathbf m}.
\]

If a voltage is present as well, part of the velocity is due to it: \(\dot{\mathbf m}=X\mathbf H+X\mathbf hV/\mu\). Writing the current in terms of the full \(\dot{\mathbf m}\) moves a term proportional to \(V\) into the conductance. The result is \(I=GV+I_{\rm pump}\), where \(G\) is the conductance with \(\mathbf m\) clamped.

## The cone

For circular precession at a fixed angle \(\theta\) from the reference, \(\dot{\mathbf m}=\omega\,\mathbf p\times\mathbf m\). Then \(\mathbf p\cdot\dot{\mathbf m}=0\), and the field-like torque contributes nothing. For the other term,

\[
\mathbf m\times(\mathbf p\times\mathbf m)=\mathbf p-\cos\theta\,\mathbf m,\qquad
\mathbf p\cdot(\mathbf p-\cos\theta\,\mathbf m)=1-\cos^2\theta .
\]

Hence

\[
\boxed{I=t_d\,\omega\sin^2\theta .}
\]

One factor of \(\sin\theta\) is the speed of the tip of \(\mathbf m\), and the other is the strength of the torque at that angle. The current vanishes at \(\theta=0\) and \(\pi\), where nothing moves, and at \(90^\circ\) it returns the opening result. It changes sign with the sense of rotation, as happens when the static field is turned from \(+\mathbf p\) to \(-\mathbf p\). Damping does not appear, because the current depends on the actual motion; a microwave drive may be needed to maintain it.

The angle-independent quantity must be the coefficient \(t_d\). The torque itself, \(t_dV\sin\theta\), always varies with angle. If \(t_d\) depends on angle, the current is \(t_d(\theta)\,\omega\sin^2\theta\), and the pure \(\sin^2\theta\) law is lost.

**A tilted axis.** Let the magnetization precess about a unit vector \(\mathbf n\) at an angle \(\beta\) from \(\mathbf p\), with cone angle \(\theta\) about \(\mathbf n\). Now \(\mathbf m\times\dot{\mathbf m}=\omega(\mathbf n-\cos\theta\,\mathbf m)\), and the average of \(\mathbf m\) over a turn is \(\cos\theta\,\mathbf n\). For constant \(t_d\) the mean current is therefore

\[
\langle I\rangle=t_d\,\omega\sin^2\theta\cos\beta .
\]

The field-like term now gives an alternating current. Its mean is still zero, because \(t_f(\mathbf m\cdot\mathbf p)\,\mathbf p\cdot\dot{\mathbf m}\) is the time derivative of a function of \(\mathbf m\cdot\mathbf p\).

## When the coefficient is constant

Suppose that tunnelling is weak, the barrier conserves spin, and spin-orbit coupling is negligible. To leading order in the tunnelling, the reference injects electrons with a spin matrix \(a_0+a_1\boldsymbol\sigma\cdot\mathbf p\), where \(\boldsymbol\sigma\) are the Pauli matrices. The free side responds linearly to this matrix, and its own preferred direction is \(\mathbf m\). The transverse vectors that can be built linearly from \(\mathbf p\) are \(\mathbf m\times\mathbf p\) and \(\mathbf p-(\mathbf m\cdot\mathbf p)\mathbf m\), with coefficients that do not know the angle. In the field \(\mathbf h\) these coefficients are \(t_d\) and \(t_f\), in that order. By the same reasoning the conductance is \(G=G_0(1+\kappa\cos\theta)\).

Electrons that cross the junction several times sample both magnetizations repeatedly, and this argument then no longer applies. A small quantum model shows how much that can matter. It is a chain with nearest-neighbour hopping, in units where \(\hbar\), \(e\) and the hopping energy are 1. Three reference sites with energy \(0.8\,\boldsymbol\sigma\cdot\mathbf p\), four barrier sites and two free sites with energy \(0.8\,\boldsymbol\sigma\cdot\mathbf m\) lie between nonmagnetic leads. The Fermi energy is \(-0.6\) from the band centre. The barrier sites are raised by 3.0 for tunnelling, or by nothing for a transparent contact.

In this model the torque and the pumped current can be computed separately, without reciprocity. The torque follows from the spin density on the free sites due to electrons injected by the reference lead, obtained by matrix inversion. This places the whole voltage on the reference side. Placing it on the free side instead gives the same \(t_d\) but a different \(t_f\), so a value of \(t_f\) has meaning only together with the way the voltage is applied. The pumped term \(t_f\,\mathbf p\cdot\dot{\mathbf m}\) shares this dependence: when \(\theta\) changes, the charge stored in the chain changes, and the current in each lead carries the \(t_f\) that belongs to a voltage placed on that lead. In the transparent chain at 30° the two values are \(-0.021\) (reference side) and \(+0.025\) (free side). For the current, one goes to the frame that turns with \(\mathbf m\). The Hamiltonian there is static and has the extra term \(-\hbar\omega\sigma_z/2\). An electron of lab energy \(E\) and spin \(s=\pm1\) along \(\mathbf p\) has energy \(E-s\hbar\omega/2\) in that frame. At zero temperature, spin-down states are filled up to \(E_F+\hbar\omega/2\) and spin-up states up to \(E_F-\hbar\omega/2\). Where both are filled, unitarity makes the currents from the two leads cancel. What remains is

\[
I=\frac eh\int_{E_F-\hbar\omega/2}^{E_F+\hbar\omega/2}
\left[T^{\downarrow}_{\rm ref\to free}-T^{\downarrow}_{\rm free\to ref}\right]d\varepsilon ,
\]

where \(T^{\downarrow}\) is the transmission of an incident spin-down electron, summed over its final spin. Dividing by \(\omega\sin^2\theta\) gives a second value of \(t_d\). At \(\omega=10^{-5}\) the two values, in units of \(e\), are:

| junction, angle | from torque | from current |
|---|---|---|
| tunnel, 30° | −4.0726×10⁻⁵ | −4.0728×10⁻⁵ |
| tunnel, 150° | −4.0718×10⁻⁵ | −4.0720×10⁻⁵ |
| transparent, 30° | 0.023064 | 0.023064 |
| transparent, 150° | 0.032100 | 0.032099 |

Over five angles from 30° to 150°, \(t_d\) varies by 0.02 % of its largest magnitude in the tunnel junction and by 28 % in the transparent one. Reciprocity holds in both, but the pure \(\sin^2\theta\) law describes only the first.

The tunnel chain has a negative \(t_d\): electrons arriving from the reference push \(\mathbf m\) away from \(\mathbf p\). Its conductance is larger at 150° than at 30°, but the two signs are not tied: the transparent chain also conducts better at 150° and has a positive \(t_d\), and the tunnel chain with the Fermi energy moved to \(-0.2\) keeps a negative \(t_d\) while conducting better at 30°. The sign of \(t_d\) is thus a property of the junction, which reciprocity carries over to the current without fixing it.

## The open circuit

A voltmeter draws no current, so \(GV+I_{\rm pump}=0\) and

\[
V=-\frac{t_d\,\omega\sin^2\theta}{G(\theta)} .
\]

For constant \(t_d\) and \(G=G_0(1+\kappa\cos\theta)\), this voltage is not a pure \(\sin^2\theta\). Put \(c=\cos\theta\). The magnitude is largest where the derivative of \((1-c^2)/(1+\kappa c)\) vanishes:

\[
-2c(1+\kappa c)-\kappa(1-c^2)=0\;\Rightarrow\;\kappa c^2+2c+\kappa=0
\;\Rightarrow\; c=\frac{-1+\sqrt{1-\kappa^2}}{\kappa}.
\]

The other root lies outside \([-1,1]\). For \(\kappa>0\) the peak is beyond \(90^\circ\), where the junction conducts less well; as \(\kappa\to0\) it returns to \(90^\circ\).

The opposite case is a junction whose torque per unit current has a constant coefficient, so that \(t_d=bG(\theta)\) with constant \(b\). Then \(V=-b\,\omega\sin^2\theta\) is the pure law and the short-circuit current is not. So the current follows \(\sin^2\theta\) if \(t_d\) is constant, and the voltage does if \(t_d/G\) is constant. A junction need not satisfy either condition: in the transparent chain above, \(t_d/G\) still varies by 16 % over the five angles.

## What the second law requires

The pumped current heats the junction, and at \(V=0\) the magnet must supply that energy. To see how, take the cross product of \(\mathbf m\) with the equation of motion, where \(\mathbf H_t=\mathbf H+\mathbf hV/\mu\), and then the scalar product with \(\dot{\mathbf m}\). This gives \(\mathbf H_t\cdot\dot{\mathbf m}=(\alpha/\gamma)|\dot{\mathbf m}|^2\), and therefore

\[
\mu\mathbf H\cdot\dot{\mathbf m}=\frac{\alpha\mu}{\gamma}|\dot{\mathbf m}|^2-V\,\mathbf h\cdot\dot{\mathbf m}.
\]

With \(J=\mathbf p\cdot(\mathbf m\times\dot{\mathbf m})\), the last product is \(\mathbf h\cdot\dot{\mathbf m}=-t_dJ+t_f\,\mathbf p\cdot\dot{\mathbf m}\). Adding \(VI=GV^2+Vt_dJ+Vt_f\,\mathbf p\cdot\dot{\mathbf m}\), the field-like terms cancel and the damping-like terms add:

\[
P_{\rm diss}=GV^2+2Vt_dJ+\frac{\alpha\mu}{\gamma}|\dot{\mathbf m}|^2\ge0 .
\]

The smallest value over \(V\) occurs at \(V=-t_dJ/G\). This is the open-circuit voltage whenever \(t_f\,\mathbf p\cdot\dot{\mathbf m}=0\), as on the cone. There \(J=\omega\sin^2\theta\) and \(|\dot{\mathbf m}|^2=\omega^2\sin^2\theta\), so that

\[
\alpha\ge\frac{\gamma t_d^2\sin^2\theta}{\mu G}.
\]

Here \(\alpha\) is the damping at short circuit. For steady precession at the same \(\theta\), opening the circuit lowers the effective damping by the right-hand side, since the pumped current no longer flows and dissipates.

## A magnetic memory pillar

Take a round perpendicular CoFeB/MgO/CoFeB pillar with rough typical values: diameter 50 nm, free layer 1.5 nm thick, magnetization 1000 kA/m, resistance-area product 5 Ω µm² in the parallel state, and magnetoresistance 100 %. The free layer precesses at 10 GHz on a cone of 20°.

The area is \(\pi(25\ \text{nm})^2=1963.5\ \text{nm}^2\), so the parallel resistance is \(5/0.0019635=2546.5\ \Omega\). The resistance ratio of the antiparallel and parallel states is \((1+\kappa)/(1-\kappa)=2\), so \(\kappa=1/3\) and

\[
G_0=\frac{1}{(2546.5\ \Omega)(1+1/3)}=294.5\ \mu\text{S}.
\]

The torkance is set by a chosen efficiency \(\eta=0.6\), which multiplies a spin of \(\hbar/2\) per electron:

\[
t_d=\eta\,\frac{\hbar G_0}{2e}=5.82\times10^{-20}\ \text{J/V}=0.363\,e .
\]

With \(\omega=6.28\times10^{10}\ \text{s}^{-1}\), the product \(t_d\omega\) is 3.65 nA. At 20°, \(\sin^2\theta=0.117\) and \(G=387\ \mu\text{S}\), so

\[
I=3.65\ \text{nA}\times0.117=0.43\ \text{nA},\qquad
V=-\frac{0.43\ \text{nA}}{387\ \mu\text{S}}=-1.1\ \mu\text{V}.
\]

This is about 0.27 electron charges per turn. At 10° the current is 0.11 nA, and at 90° it is 3.65 nA with a voltage of −12.4 µV. The voltage magnitude peaks at 99.9°, where it is 12.8 µV.

The estimate assumes that nothing else produces a direct voltage, and in a real pillar this can fail. If the precession axis is tilted by 2° from the reference, the pumped current falls by only 0.06 %. The resistance, however, now oscillates with an amplitude of 7.8 Ω. A stray microwave current at the precession frequency, of amplitude 1 µA, an illustrative value, mixes with this oscillation to give a direct voltage of up to \(\tfrac12(1\ \mu\text{A})(7.8\ \Omega)=3.9\ \mu\text{V}\), more than three times the pumped voltage. With a rough Seebeck coefficient of 50 µV/K, a temperature difference of 22 mK across the junction would match the pumped voltage. A cone of 20° is also a large amplitude; the small-angle signal falls as \(\theta^2\).

Other neglected effects can be sized in the same way. The precession frequency corresponds to a field \(B=\omega/\gamma=0.357\) T. For small tilts the magnetic energy is \(\tfrac12\mu B\theta^2\) with two transverse components, so \(\langle\theta^2\rangle=2k_BT/(\mu B)\). At 300 K this gives an rms tilt of 5.1°, whose square is 7 % of \(\sin^2 20^\circ\). That figure measures the thermal spread of the motion; the correction to the mean current would also require the correlated electrical noise. Johnson noise is 6.5 nV/√Hz, well below the signal in a bandwidth of 1 Hz. The photon energy \(\hbar\omega\) is 41 µeV, small beside \(k_BT=26\) meV. The second-law bound on the damping is \(6\times10^{-8}\), compared with a rough typical \(\alpha\) of 0.01, so for this pillar opening or closing the circuit hardly changes the precession.
